# The two nonretarded surface phonon branches of a polar slab

## Definitions and conventions

An isotropic polar slab fills \(|z|<d/2\), with vacuum on both sides. Its relative permittivity \(k(\omega)\) is local and has the same value up to the faces. Damping is neglected at first, so \(k\) is real. Fields vary as \(e^{i(qx-\omega t)}\) with in-plane wavenumber \(q>0\), and

\[
a=\frac{qd}{2}.
\]

The nonretarded regime is \(q\gg\omega/c\). The electric field is then \(\mathbf E=-\nabla\phi\), with \(\phi=f(z)e^{iqx}\) and the time factor understood. "Even" and "odd" refer to the parity of \(f(z)\).

The source-free modes whose field reaches outside the slab satisfy

\[
k(\omega)=-\tanh\frac{qd}{2}\ \ \text{(odd)},\qquad
k(\omega)=-\coth\frac{qd}{2}\ \ \text{(even)}.
\]

The slab also has confined modes at \(k=0\) and \(k=\infty\). They have no outside field, and are treated separately below.

## Derivation of the two conditions

Without free charge, \(\nabla\cdot(k\nabla\phi)=0\), where \(k\) is replaced by 1 outside. In a region of constant, finite and nonzero \(k\) this reads \(k(f''-q^2f)=0\), hence

\[
f''=q^2f .
\]

At each face \(f\) is continuous, because the tangential field is. The product \(k f'\) is also continuous, because the normal displacement is.

Outside, the decaying solution is proportional to \(e^{-q|z|}\). Inside, \(f\) is a combination of \(\cosh qz\) and \(\sinh qz\). The slab is symmetric under \(z\to-z\), so the even and odd parts of a solution are separately solutions, and matching at \(z=d/2\) suffices for each.

**Even potential.** Take \(f=A\cosh qz\) inside and \(f=Ce^{-q(z-d/2)}\) above the slab. The two face conditions are

\[
A\cosh a=C,\qquad kqA\sinh a=-qC .
\]

If \(A=0\), then \(C=0\) and there is no mode. Otherwise, dividing the second equation by \(q\) times the first gives \(k\tanh a=-1\), or \(k=-\coth a\).

**Odd potential.** Take \(f=B\sinh qz\) inside, with the same outside form. Then

\[
B\sinh a=C,\qquad kqB\cosh a=-qC,
\]

so \(k\coth a=-1\), or \(k=-\tanh a\).

These are the only two values of \(k\), apart from \(0\) and \(\infty\), that permit a mode. Their product is 1.

**Confined modes.** At \(k=0\) the displacement inside vanishes. The outside normal derivative at each face is then zero. Since it equals \(\mp qf\) there, \(f\) vanishes outside and at the faces, while inside it is arbitrary. These are the longitudinal (LO) modes. At \(k=\infty\) a finite displacement requires \(\mathbf E=0\) inside. Because \(E_x=-iq\phi\), the potential vanishes inside, at the faces and therefore outside. These are the transverse (TO) modes.

## From permittivity to frequency

Let \(\mathbf w\) be the relative ionic displacement multiplied by the square root of the reduced-mass density. One polar vibration is described by

\[
\ddot{\mathbf w}=-\omega_{TO}^2\mathbf w+b\mathbf E,\qquad
\mathbf P=b\mathbf w+\varepsilon_0(k_\infty-1)\mathbf E ,
\]

where \(b\) is the coupling constant and \(k_\infty\) the permittivity well above the resonance. With time factor \(e^{-i\omega t}\), \(\mathbf w=b\mathbf E/(\omega_{TO}^2-\omega^2)\). Inserting this in \(\varepsilon_0k\mathbf E=\varepsilon_0\mathbf E+\mathbf P\) gives

\[
k(\omega)=k_\infty+\frac{b^2/\varepsilon_0}{\omega_{TO}^2-\omega^2}.
\]

The LO frequency is the zero of \(k\), so \(b^2/\varepsilon_0=k_\infty\Delta\) with \(\Delta=\omega_{LO}^2-\omega_{TO}^2\). Over a common denominator,

\[
k(\omega)=k_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2}.
\]

Now set \(k=-t\), with \(t=\tanh a\) or \(t=\coth a\). Multiplying out gives \(k_\infty(\omega_{LO}^2-\omega^2)=-t(\omega_{TO}^2-\omega^2)\), and collecting \(\omega^2\) gives

\[
\omega^2=\frac{k_\infty\omega_{LO}^2+t\,\omega_{TO}^2}{k_\infty+t}
=\omega_{TO}^2+\frac{k_\infty\Delta}{k_\infty+t}.
\]

Both modes lie between \(\omega_{TO}\) and \(\omega_{LO}\). The last form decreases as \(t\) grows. Since \(\tanh a<\coth a\), the odd branch is the upper one.

For evaluation at small \(q\), where \(\coth a\) diverges, multiply numerator and denominator of the even-branch formula by \(T=\tanh a\):

\[
\omega_{even}^2=\frac{k_\infty T\omega_{LO}^2+\omega_{TO}^2}{k_\infty T+1},\qquad
\omega_{odd}^2=\frac{k_\infty\omega_{LO}^2+T\omega_{TO}^2}{k_\infty+T}.
\]

No root search is needed for a single vibration. The formulas are homogeneous in frequency, so energies \(\hbar\omega\) may be inserted directly.

## Thin and thick slabs

**Thin slab, \(qd\ll1\).** For the odd branch \(t\approx qd/2\). Subtracting \(\omega_{LO}^2\) from the general result gives \(\omega_{odd}^2=\omega_{LO}^2-t\Delta/(k_\infty+t)\approx\omega_{LO}^2-\Delta qd/(2k_\infty)\). For the even branch \(1/(k_\infty+\coth a)\approx qd/2\), provided also \(k_\infty qd/2\ll1\). Expanding the square roots to first order,

\[
\omega_{odd}\approx\omega_{LO}-\frac{\Delta\,qd}{4k_\infty\omega_{LO}},\qquad
\omega_{even}\approx\omega_{TO}+\frac{k_\infty\Delta\,qd}{4\omega_{TO}} .
\]

The bound charge of these modes sits on the faces, because \(\nabla\cdot\mathbf P=0\) inside. In the odd mode the faces carry opposite charge, as in a plate capacitor. The depolarizing field \(E_z=-P_z/\varepsilon_0\) stays finite as \(qd\to0\). Together with \(P_z=\varepsilon_0(k-1)E_z\) it gives \(k=0\), the LO condition.

In the even mode the faces carry equal charge and the polarization is mainly in the plane. The slab acts as a sheet of charge density \(-iqP_xd\), with potential \(-iP_xd/(2\varepsilon_0)\) and field \(E_x=-qdP_x/(2\varepsilon_0)\). This field vanishes as \(qd\to0\), which leaves only the TO restoring force. It also gives \(k-1=-2/(qd)\), in agreement with \(-\coth(qd/2)\) to leading order.

**Thick slab, \(qd\gg1\).** Both values of \(t\) tend to 1, which is the condition \(k=-1\) for a single surface:

\[
\omega_{SO}^2=\frac{k_\infty\omega_{LO}^2+\omega_{TO}^2}{k_\infty+1}.
\]

To find the splitting, subtract the two squared frequencies:

\[
\omega_{odd}^2-\omega_{even}^2
=k_\infty\Delta\,\frac{\coth a-\tanh a}{(k_\infty+\tanh a)(k_\infty+\coth a)} .
\]

Here \(\coth a-\tanh a=1/(\sinh a\cosh a)=2/\sinh(qd)\), which tends to \(4e^{-qd}\). The denominator tends to \((k_\infty+1)^2\), and the left side to \(2\omega_{SO}(\omega_{odd}-\omega_{even})\). Therefore

\[
\omega_{odd}-\omega_{even}\approx
\frac{2k_\infty\Delta\,e^{-qd}}{\omega_{SO}(k_\infty+1)^2}.
\]

The exponential measures the overlap of the fields bound to the two faces. In code, the form with \(2/\sinh(qd)\) avoids subtracting two nearly equal frequencies.

## Worked example: a thin SiO2 film

Consider a free-standing film of amorphous SiO2 with \(d=5\) nm, at \(q=0.2\ \mathrm{nm^{-1}}\), so \(qd=1\). The strong Si–O stretching vibration is kept, with illustrative inputs chosen to be of realistic size, \(\hbar\omega_{TO}=133\) meV, \(\hbar\omega_{LO}=155\) meV and \(k_\infty=2.1\). Then \(\tanh(0.5)=0.4621\), \(\coth(0.5)=2.1640\), and

\[
\hbar\omega_{odd}=\sqrt{\frac{2.1(155)^2+0.4621(133)^2}{2.1+0.4621}}\ \mathrm{meV}=151.3\ \mathrm{meV},
\]

\[
\hbar\omega_{even}=\sqrt{\frac{2.1(155)^2+2.1640(133)^2}{2.1+2.1640}}\ \mathrm{meV}=144.3\ \mathrm{meV}.
\]

In spectroscopic units these are 1220 and 1163 \(\mathrm{cm^{-1}}\). The splitting is 7.0 meV, and the single-surface energy of 148.3 meV lies between the branches. With the material parameters fixed, the branches move as follows:

| \(qd\) | even (meV) | odd (meV) |
|---|---|---|
| 0.1 | 135.24 | 154.52 |
| 0.5 | 140.86 | 152.85 |
| 2.0 | 146.93 | 149.46 |
| 5.0 | 148.20 | 148.32 |

An independent calculation diagonalized the ionic equation of motion together with Poisson's equation on finite elements, without using \(k(\omega)\). At \(qd=0.3\), 1 and 3 it found two modes between TO and LO, the lower even and the upper odd, and all others at TO or LO. At \(qd=1\) their energies were 144.255 and 151.269 meV. The permittivities at those energies were \(-2.1640\) and \(-0.4621\), as the two conditions require.

The same calculation tests the limits. At \(qd=0.01\) the thin-slab formulas predict shifts of \(+0.2501\) meV from TO and \(-0.0487\) meV from LO. Diagonalization gives \(+0.2473\) and \(-0.0486\) meV. The larger discrepancy, about 1% of the even-mode shift, comes mainly from the neglected term \(k_\infty qd/2=0.0105\) in the expansion. At \(qd=5\) the predicted splitting is 0.1258 meV and the diagonalized one 0.1257 meV.

## Damping and resolution of the branches

Adding a friction term \(-\gamma\dot{\mathbf w}\) to the equation of motion replaces \(\omega^2\) by \(\omega^2+i\gamma\omega\) in \(k(\omega)\). If \(\Omega\) is an undamped mode frequency, the damped mode obeys

\[
\omega^2+i\gamma\omega=\Omega^2,\qquad
\omega=-\frac{i\gamma}{2}+\sqrt{\Omega^2-\frac{\gamma^2}{4}}
\quad(\gamma<2\Omega).
\]

For \(\gamma\ll\Omega\) the real part shifts by about \(-\gamma^2/(8\Omega)\). With a rough \(\hbar\gamma=8\) meV for the film, the shifts are only \(-0.055\) meV (even) and \(-0.053\) meV (odd). The broadening matters more, because it exceeds the splitting.

To see its effect, let a source above the slab produce the potential \(e^{q(z-d/2)}\). Write the reflected part as \(-r e^{-q(z-d/2)}\), the slab potential as \(Ae^{qz}+Be^{-qz}\), and the transmitted one as \(\tau e^{q(z+d/2)}\). Continuity of \(f\) and \(kf'\) at the upper face, then at the lower face, gives

\[
1-r=Ae^{a}+Be^{-a},\qquad 1+r=k(Ae^{a}-Be^{-a}),
\]
\[
Ae^{-a}+Be^{a}=\tau,\qquad k(Ae^{-a}-Be^{a})=\tau .
\]

The loss spectrum is taken as \(\mathrm{Im}\,r\). At \(\hbar\gamma=0.5\) meV it peaks at 144.26 and 151.26 meV, so both branches appear. At 8 meV a single maximum remains, at 144.46 meV. Scanned in steps of 0.1 meV, the largest damping that leaves two maxima is 7.9 meV. The example therefore lies just beyond the threshold, and its rough parameters cannot settle whether a given film would show one peak or two. Two modes still exist when the spectrum has one maximum.

## Substrate on one side

Let the medium at \(z>d/2\) have constant positive permittivity \(s\), with vacuum below. With the slab potential \(Ae^{qz}+Be^{-qz}\) and decaying outside fields, the face conditions are \(kf'=-sqf\) at the upper face and \(kf'=qf\) at the lower one. Collecting \(A\) and \(B\),

\[
(k+s)Ae^{a}=(k-s)Be^{-a},\qquad
(k-1)Ae^{-a}=(k+1)Be^{a}.
\]

A nonzero solution requires the determinant to vanish:

\[
(k+1)(k+s)=(k-1)(k-s)e^{-2qd}.
\]

Expanding, and dividing by \(1-e^{-2qd}\), gives

\[
k^2+(1+s)\coth(qd)\,k+s=0 .
\]

Its discriminant exceeds \((1+s)^2-4s=(1-s)^2\), so both roots are real. Their product \(s\) is positive and their sum negative, so both are negative. Each root gives a frequency through \(t=-k\). For \(s=1\) the vacuum results return, because \(\tanh a+\coth a=2\coth(qd)\). For \(s\ne1\) the modes no longer have definite parity.

For \(s=12\), a rough value for a semiconductor, and unchanged \(qd=1\), the roots are \(k=-16.335\) and \(-0.735\). The modes lie at 135.69 and 149.61 meV, which is 8.57 and 1.66 meV below their free-standing positions. Both values of \(t\) have increased, and frequency falls with \(t\). Diagonalization with the substrate included agrees with these energies within 0.01 meV. These are undamped energies. With \(\hbar\gamma=8\) meV the real part of \(k\) at real frequency does not fall below about \(-4\). The loss spectrum probed from the vacuum side then has a single maximum, at 149.55 meV, and the lower mode gives no peak of its own.

## Use for real films and limits of validity

An interlayer dielectric normally rests on other material, so vacuum on both sides is the assumption that moves the numbers most among the effects sized here. The substrate calculation above gives the scale for a film with one free face. A film covered on both faces moves further. With \(s=12\) on both sides the conditions become \(k=-s\coth a\) and \(k=-s\tanh a\), and the modes lie at 134.77 and 139.39 meV, so the upper branch drops by 11.9 meV rather than 1.66 meV. It applies to a nondispersive insulating substrate; a metal, a doped semiconductor or another polar layer needs its own frequency-dependent permittivity.

Real SiO2 has further polar vibrations. The one-mode model has a static permittivity of 2.85, below the rough value of 3.9 for the real oxide. To estimate the effect on the stretching branches, multiply \(k(\omega)\) by a factor \((\omega_{LO,j}^2-\omega^2)/(\omega_{TO,j}^2-\omega^2)\) for each weaker vibration \(j\). With illustrative TO and LO energies of 57 and 63 meV, and of 100 and 102 meV, the even and odd modes shift by \(-0.44\) and \(-0.22\) meV. Each factor is positive and below 1 in this energy range, so the original factor must be more negative to reach the same \(k\), which lowers the frequency. With several vibrations, \(k(\omega)=-t\) can be solved numerically within each interval where \(k\) is negative. These small shifts cover only vibrations well below the stretching band. In the glass that band is itself broad and structured rather than a single damped oscillator. Its shape can move the loss maximum by several meV even when the TO and LO energies are unchanged, so a comparison with experiment should use the measured complex \(k(\omega)\) in \(r\).

Retardation is negligible at the example's wavenumber, where \(\omega/(cq)=3.8\times10^{-3}\) for the odd mode. When lengths are measured in units of \(1/q\), Maxwell's equations contain the speed of light only through \((\omega/cq)^2\). At fixed \(qd\) the leading shift is therefore proportional to this quantity. Solving the retarded equations gives shifts of \(-4.85\times10^{-5}\) meV (even) and \(-4.22\times10^{-5}\) meV (odd). With \(q\) ten times smaller and \(d\) ten times larger, both grow a hundredfold. The nonretarded result fails as \(q\) approaches \(\omega/c\).

The local description requires \(q\) times the bond length to be small. For a rough bond length of 0.16 nm it is 0.032. In the interior of an isotropic slab the second-order gradient corrections vanish for these modes, because \(\mathbf w\propto\nabla\phi\) with \(\nabla^2\phi=0\) has neither divergence nor Laplacian. The faces matter more: a layer there with altered properties generally gives a correction of first order in \(q\) times its thickness. As an illustration, let the outer 0.16 nm at each face of the example film have the constant permittivity \(k_\infty\), with the total thickness unchanged. The even mode then shifts by \(-0.59\) meV and the odd one by \(+0.02\) meV. The odd shift is so small because the first-order contributions of the in-plane and normal fields nearly cancel for these parameters; it should not be taken as typical or scaled linearly with the layer thickness. In a film only a few bonds thick such layers make up much of the whole, and a uniform \(k\) with sharp boundaries is doubtful.

At 400 K the thermal occupation of the even mode is 0.0155. In this harmonic model the mode energies do not depend on occupation. Anharmonic changes with temperature, including thermal expansion, must enter through the parameters \(\omega_{TO}\), \(\omega_{LO}\), \(\gamma\), \(k_\infty\) and \(d\), which should be taken at the temperature of use.

## Numbers as computed

```
TO energy 133 meV, LO energy 155 meV, k_inf 2.1
thickness d 5.0 nm, wavenumber q 0.2 nm^-1, qd 1.00
static k of this one-mode model: 2.852
Delta = E_LO^2 - E_TO^2: 6336 meV^2
tanh(qd/2) 0.4621, coth(qd/2) 2.1640
odd (upper) mode:  151.27 meV = 1220 cm^-1
even (lower) mode: 144.25 meV = 1163 cm^-1
splitting: 7.01 meV
single-surface energy (k = -1): 148.26 meV
lattice diagonalization, even and odd: 144.255, 151.269 meV
k at these lattice energies: -2.1640, -0.4621
qd 0.1: even 135.24 meV, odd 154.52 meV
qd 0.5: even 140.86 meV, odd 152.85 meV
qd 1.0: even 144.25 meV, odd 151.27 meV
qd 2.0: even 146.93 meV, odd 149.46 meV
qd 5.0: even 148.20 meV, odd 148.32 meV
thin limit at qd 0.01: predicted shifts from TO, LO: 0.2501, -0.0487 meV
  diagonalized shifts: 0.2473, -0.0486 meV
thick limit at qd 5: predicted splitting 0.1258 meV, diagonalized 0.1257 meV
omega/(c q) for the odd mode: 3.83e-03
retardation shift, even and odd: -4.85e-05, -4.22e-05 meV
  with q/10 and 10 d: -4.85e-03, -4.22e-03 meV
damping (full width): 8.0 meV
damping shift, even and odd: -0.055, -0.053 meV
loss peaks at damping 0.5 meV: 144.26, 151.26 meV
loss peaks at damping 8.0 meV: 144.46 meV
largest damping with two loss peaks: 7.9 meV
weaker vibrations (TO, LO): 57, 63; 100, 102 meV
  modes with them, even and odd: 143.81, 151.05 meV
  shifts: -0.44, -0.22 meV
substrate permittivity on one side: 12
  k of the two modes: -16.335, -0.735
  lower and upper mode: 135.69, 149.61 meV
  shifts: -8.57, -1.66 meV
(q a)^2 for bond length a = 0.16 nm: 1.0e-03
thermal occupation of the even mode at 400 K: 0.0155
```
